# WKB tunnelling through a uniformly doped Schottky barrier at the band edge: test program

```python
"""
Tunnelling through a uniformly doped Schottky depletion barrier.
Result under test: the WKB factor at the bulk band edge is exp(-phi/E00),
    E00 = hbar*e*sqrt(pi*N/(m*eps))          (Gaussian units),
phi = total band bending, N = donor density, m = mass along the normal,
eps = relative permittivity. Also tested: the exponent above the edge and
the threshold transmission, which carries a prefactor proportional to sqrt(E).
Working units: eV and nm; masses in free-electron masses; doping in cm^-3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma

E_CHARGE = const.e
H2 = const.hbar**2 / (2 * const.m_e) / E_CHARGE * 1e18   # hbar^2/2m0, eV nm^2
EPS0 = const.epsilon_0 / E_CHARGE * 1e-9                # e/(V nm)


def e00_gaussian(doping, eps, mass):
    """Derived formula, evaluated in cgs-Gaussian units, returned in eV."""
    hbar_cgs = const.hbar * 1e7
    charge_esu = E_CHARGE * const.c * 10
    mass_g = mass * const.m_e * 1e3
    erg = hbar_cgs * charge_esu * np.sqrt(np.pi * doping / (mass_g * eps))
    return erg / (E_CHARGE * 1e7)


def curvature(doping, eps):
    """Second derivative of the band edge from SI Poisson, eV/nm^2."""
    return doping * 1e-21 / (EPS0 * eps)


def depletion_width(bending, doping, eps):
    return np.sqrt(2 * bending / curvature(doping, eps))


def action_from_poisson(bending, doping, eps, mass):
    """Integrate Poisson and the WKB action together from the bulk edge."""
    curv = curvature(doping, eps)

    def rhs(s, y):
        return [y[1], curv, 2 * np.sqrt(mass * max(y[0], 0.0) / H2)]

    def reached(s, y):
        return y[0] - bending
    reached.terminal = True
    sol = solve_ivp(rhs, (0, 1000), [0, 0, 0], events=reached,
                    method="DOP853", rtol=1e-10, atol=1e-13)
    return sol.t_events[0][0], sol.y_events[0][0][2]


def exponent_above_edge(energy, bending, e00):
    return (np.sqrt(bending * (bending - energy))
            - energy * np.arccosh(np.sqrt(bending / energy))) / e00


def metal_q(energy, mass, metal_mass, depth):
    return mass / metal_mass * np.sqrt(metal_mass * (depth + energy) / H2)


def transmission(energy, bending, doping, eps, mass, metal_mass, depth):
    """Numerical solution of the Schroedinger equation, wave from the bulk."""
    width = depletion_width(bending, doping, eps)
    q = metal_q(energy, mass, metal_mass, depth)
    k = np.sqrt(mass * energy / H2)

    def rhs(x, y):
        edge = bending * (1 - x / width)**2
        return [y[1], mass / H2 * (edge - energy) * y[0]]
    sol = solve_ivp(rhs, (0, width), np.array([1, -1j * q], dtype=complex),
                    method="DOP853", rtol=1e-10, atol=1e-12)
    psi, slope = sol.y[:, -1]
    incident = (psi + 1j * slope / k) / 2
    return q / k / abs(incident)**2


def matching_factor(energy, bending, mass, metal_mass, depth):
    q = metal_q(energy, mass, metal_mass, depth)
    kappa = np.sqrt(mass * bending / H2)
    return q * kappa / (q**2 + kappa**2)


def threshold_law(energy, bending, e00, mass, metal_mass, depth):
    return (4 * gamma(0.25)**2 / np.pi * np.sqrt(energy / e00)
            * matching_factor(energy, bending, mass, metal_mass, depth)
            * np.exp(-bending / e00))


# ---- Example parameters: rough values for a contact on n-type silicon ----
doping, eps, barrier = 3e19, 11.7, 0.60
mass, heavy_mass = 0.19, 0.92
metal_mass, depth = 1.0, 5.0
gap, alpha, temperature = 1.12, 0.5, 300.0
kT = const.k * temperature / E_CHARGE
e00 = e00_gaussian(doping, eps, mass)

# ---- Test: action from Poisson (SI) against the Gaussian formula ----
for n_t, eps_t, m_t, phi_t in [(1e18, 12.9, 0.067, 0.8), (3e19, 11.7, 0.19, 0.6),
                               (1e20, 16.0, 0.12, 0.4), (5e17, 9.0, 0.9, 1.1)]:
    width_t, action_t = action_from_poisson(phi_t, n_t, eps_t, m_t)
    assert abs(action_t * e00_gaussian(n_t, eps_t, m_t) / phi_t - 1) < 1e-6
    assert abs(width_t / depletion_width(phi_t, n_t, eps_t) - 1) < 1e-6

# ---- Test: E00 is the zero-point energy of the full parabola ----
grid = np.linspace(-12, 12, 2401)
step = grid[1] - grid[0]
diagonal = 2 * H2 / mass / step**2 + 0.5 * curvature(doping, eps) * grid**2
off = -H2 / mass / step**2 * np.ones(len(grid) - 1)
ground = eigh_tridiagonal(diagonal, off, select="i", select_range=(0, 0))[0][0]
assert abs(ground / e00 - 1) < 1e-4

# ---- Test: exponent above the edge against direct quadrature ----
for energy_t in (0.005, 0.05, 0.3):
    phi_t = 0.6
    width_t = depletion_width(phi_t, doping, eps)
    turn = width_t * np.sqrt(energy_t / phi_t)
    direct = quad(lambda s: 2 * np.sqrt(mass / H2 * max(
        phi_t * (s / width_t)**2 - energy_t, 0.0)), turn, width_t)[0]
    assert abs(direct / exponent_above_edge(energy_t, phi_t, e00) - 1) < 1e-5

# ---- Test: numerical transmission against the threshold law ----
tiny = 1e-6 * e00
exact_list, ratio_list = [], []
strengths = (10, 20, 40, 80)
for strength in strengths:
    phi_t = strength * e00
    exact = transmission(tiny, phi_t, doping, eps, mass, metal_mass, depth)
    ratio = exact / threshold_law(tiny, phi_t, e00, mass, metal_mass, depth)
    # the neglected barrier-top terms are of relative order E00/phi
    assert abs(ratio - 1) < 1.0 / strength
    exact_list.append(exact)
    ratio_list.append(ratio)
decay_slope = np.log(exact_list[2] / exact_list[3]) / (strengths[3] - strengths[2])
assert abs(decay_slope - 1) < 0.02      # slowly varying prefactor remains
root_ratio = (transmission(4 * tiny, 20 * e00, doping, eps, mass, metal_mass, depth)
              / exact_list[1])
assert abs(root_ratio - 2) < 1e-3

# ---- Fermi level, band bending and main results of the example ----
nodes, weights = np.polynomial.legendre.leggauss(200)
root_t, root_w = 4.5 * (nodes + 1), 4.5 * weights


def fermi_integral(order, eta):
    eta = np.atleast_1d(eta)[:, None]
    values = 2 * root_t**(2 * order + 1) / (1 + np.exp(root_t**2 - eta))
    return values @ root_w / gamma(order + 1)


dos_mass = (heavy_mass * mass**2)**(1 / 3)
n_c = 12 * (dos_mass * const.m_e * const.k * temperature
            / (2 * np.pi * const.hbar**2))**1.5 * 1e-6


def reduced_fermi(n_d):
    return brentq(lambda eta: n_c * fermi_integral(0.5, eta)[0] / n_d - 1,
                  -10, 25, xtol=1e-13)


assert abs(fermi_integral(0.5, -8.0)[0] / np.exp(-8.0) - 1) < 1e-3
eta0 = reduced_fermi(doping)
fermi = eta0 * kT
phi = barrier + fermi
width = depletion_width(phi, doping, eps)
field = 2 * phi / width
exponent = phi / e00
kappa_top = np.sqrt(mass * phi / H2)

# ---- Neglected effect: image force ----
image = 1 / (16 * np.pi * EPS0 * eps)   # eV nm


def edge_with_image(x):
    return phi * (1 - x / width)**2 - image / x


peak = minimize_scalar(lambda x: -edge_with_image(x), method="bounded",
                       bounds=(0.01 * width, 0.9 * width)).x
lowering = phi - edge_with_image(peak)
left = brentq(edge_with_image, 1e-4, peak)
right = brentq(edge_with_image, peak, width)
s_image = quad(lambda x: 2 * np.sqrt(mass / H2 * max(edge_with_image(x), 0.0)),
               left, right, limit=200)[0]

# ---- Neglected effect: mobile electrons at the depletion edge ----
v_nodes, v_weights = np.polynomial.legendre.leggauss(40)
w_root = 0.5 * np.sqrt(phi) * (v_nodes + 1)
w_weight = 0.5 * np.sqrt(phi) * v_weights


def exponent_first_integral(with_electrons):
    v = w_root**2
    charge = n_c * fermi_integral(0.5, eta0)[0] * v
    if with_electrons:
        charge = charge - kT * n_c * (fermi_integral(1.5, eta0)
                                      - fermi_integral(1.5, eta0 - v / kT))
    slope = np.sqrt(2 * charge * 1e-21 / (EPS0 * eps))
    return np.sum(w_weight * 2 * w_root * 2 * np.sqrt(mass * v / H2) / slope)


assert abs(exponent_first_integral(False) / exponent - 1) < 1e-8
s_tail = exponent_first_integral(True)

# ---- Other neglected effects ----
s_nonpar = quad(lambda s: 2 * np.sqrt(mass / H2 * phi * (s / width)**2
                * (1 - alpha * phi * (s / width)**2)), 0, width)[0]
e00_heavy = e00_gaussian(doping, eps, heavy_mass)
s_fermi = exponent_above_edge(fermi, phi, e00)
s_thermal = exponent_above_edge(kT, phi, e00)
dopants = doping * 1e-21 * width**3
s_spread = exponent / (2 * np.sqrt(dopants))

probe = 1e-3
t_probe = transmission(probe, phi, doping, eps, mass, metal_mass, depth)
t_law = threshold_law(probe, phi, e00, mass, metal_mass, depth)
t_kt = transmission(kT, phi, doping, eps, mass, metal_mass, depth)

print(f"doping N = {doping:.1e} cm^-3")
print(f"relative permittivity = {eps:.1f}")
print(f"barrier height phi_b = {barrier:.2f} eV")
print(f"light, heavy normal mass = {mass:.2f}, {heavy_mass:.2f} m0")
print(f"metal mass, band depth = {metal_mass:.1f} m0, {depth:.1f} eV")
print(f"temperature = {temperature:.0f} K, kT = {kT:.4f} eV")
print(f"effective density of states = {n_c:.3e} cm^-3")
print(f"Fermi level above bulk edge = {fermi:.4f} eV")
print(f"band bending phi = {phi:.4f} eV")
print(f"depletion width W = {width:.3f} nm")
print(f"interface field = {10 * field:.3f} MV/cm")
print(f"decay constant at interface = {kappa_top:.3f} nm^-1")
print(f"E00 = {e00:.5f} eV = {e00 * E_CHARGE * 1e7:.4e} erg")
print(f"lowest level of full parabola = {ground:.5f} eV")
print(f"plasma quantum 2*E00 = {2 * e00:.5f} eV")
print(f"E00/kT = {e00 / kT:.3f}")
print(f"exponent phi/E00 = {exponent:.3f}")
print(f"exp(-phi/E00) = {np.exp(-exponent):.3e}")
print(f"exp(-phi_b/E00), wrong phi = {np.exp(-barrier / e00):.3e}")
for n_d in (1e19, 3e19, 1e20):
    bend = barrier + kT * reduced_fermi(n_d)
    e_n = e00_gaussian(n_d, eps, mass)
    print(f"N={n_d:.0e} cm^-3: phi={bend:.3f} eV, E00={e_n:.4f} eV, "
          f"exp={np.exp(-bend / e_n):.2e}")
print(f"threshold constant 4*Gamma(1/4)^2/pi = {4 * gamma(0.25)**2 / np.pi:.4f}")
print(f"matching factor at 1 meV = "
      f"{matching_factor(probe, phi, mass, metal_mass, depth):.4f}")
print(f"T at 1 meV, numerical = {t_probe:.3e}")
print(f"T at 1 meV, threshold law = {t_law:.3e}")
print(f"T at kT, numerical = {t_kt:.3e}")
print(f"exp(-S) at kT = {np.exp(-s_thermal):.3e}")
for strength, ratio in zip(strengths, ratio_list):
    print(f"phi/E00={strength}: numerical T / threshold law = {ratio:.4f}")
print(f"decay slope -dlnT/d(phi/E00), 40 to 80 = {decay_slope:.4f}")
print(f"T(4E)/T(E) near the edge = {root_ratio:.5f}")
print(f"image-force lowering of the top = {lowering:.3f} eV")
print(f"exponent with unscreened image force = {s_image:.3f}")
print(f"factor on exp(-S) from unscreened image force = {np.exp(exponent - s_image):.2f}")
print(f"exponent with electron tail = {s_tail:.3f}")
print(f"factor on exp(-S) from electron tail = {np.exp(exponent - s_tail):.3f}")
print(f"nonparabolicity alpha (rough) = {alpha:.1f} eV^-1")
print(f"exponent with nonparabolicity = {s_nonpar:.3f}")
print(f"factor on exp(-S) from nonparabolicity = {np.exp(exponent - s_nonpar):.2f}")
print(f"heavy valleys: E00 = {e00_heavy:.5f} eV")
print(f"heavy valleys: exponent = {phi / e00_heavy:.3f}")
print(f"heavy valleys: exp(-phi/E00) = {np.exp(-phi / e00_heavy):.2e}")
print(f"exponent at Fermi level = {s_fermi:.3f}")
print(f"exponent at E = kT = {s_thermal:.3f}")
print(f"mean dopant spacing = {(doping * 1e-21)**(-1 / 3):.2f} nm")
print(f"dopants in a cube of side W = {dopants:.2f}")
print(f"exponent spread from dopant number, linearised (true spread is larger upward) = +/- {s_spread:.2f}")
print(f"gap (rough) = {gap:.2f} eV, gap minus phi = {gap - phi:.3f} eV")
print("verified")
```

Output:

```
doping N = 3.0e+19 cm^-3
relative permittivity = 11.7
barrier height phi_b = 0.60 eV
light, heavy normal mass = 0.19, 0.92 m0
metal mass, band depth = 1.0 m0, 5.0 eV
temperature = 300 K, kT = 0.0259 eV
effective density of states = 2.744e+19 cm^-3
Fermi level above bulk edge = 0.0122 eV
band bending phi = 0.6122 eV
depletion width W = 5.137 nm
interface field = 2.383 MV/cm
decay constant at interface = 1.747 nm^-1
E00 = 0.06821 eV = 1.0928e-13 erg
lowest level of full parabola = 0.06821 eV
plasma quantum 2*E00 = 0.13641 eV
E00/kT = 2.638
exponent phi/E00 = 8.975
exp(-phi/E00) = 1.265e-04
exp(-phi_b/E00), wrong phi = 1.512e-04
N=1e+19 cm^-3: phi=0.577 eV, E00=0.0394 eV, exp=4.31e-07
N=3e+19 cm^-3: phi=0.612 eV, E00=0.0682 eV, exp=1.27e-04
N=1e+20 cm^-3: phi=0.665 eV, E00=0.1245 eV, exp=4.79e-03
threshold constant 4*Gamma(1/4)^2/pi = 16.7368
matching factor at 1 meV = 0.4882
T at 1 meV, numerical = 1.270e-04
T at 1 meV, threshold law = 1.252e-04
T at kT, numerical = 9.325e-04
exp(-S) at kT = 3.615e-04
phi/E00=10: numerical T / threshold law = 1.0032
phi/E00=20: numerical T / threshold law = 1.0110
phi/E00=40: numerical T / threshold law = 1.0094
phi/E00=80: numerical T / threshold law = 1.0060
decay slope -dlnT/d(phi/E00), 40 to 80 = 1.0053
T(4E)/T(E) near the edge = 2.00001
image-force lowering of the top = 0.168 eV
exponent with unscreened image force = 8.047
factor on exp(-S) from unscreened image force = 2.53
exponent with electron tail = 10.768
factor on exp(-S) from electron tail = 0.167
nonparabolicity alpha (rough) = 0.5 eV^-1
exponent with nonparabolicity = 8.249
factor on exp(-S) from nonparabolicity = 2.07
heavy valleys: E00 = 0.03100 eV
heavy valleys: exponent = 19.750
heavy valleys: exp(-phi/E00) = 2.65e-09
exponent at Fermi level = 8.414
exponent at E = kT = 7.925
mean dopant spacing = 3.22 nm
dopants in a cube of side W = 4.07
exponent spread from dopant number, linearised (true spread is larger upward) = +/- 2.23
gap (rough) = 1.12 eV, gap minus phi = 0.508 eV
verified
```
